# Combining Mean Excitation Energies for SiO2 and the Stopping-Number Shift: a numerical check

```python
# Result under test: additive mean excitation energy of SiO2 and the shift of
# the stopping number when it is replaced by the recommended value.
#   L = ln(2 m v^2 / I)                  stopping number per electron
#   ln I = sum(n Z ln I_atom)/sum(n Z)   Bragg additivity
#   shift = L(I_recommended) - L(I_additive) = ln(I_additive/I_recommended)
# m: electron mass, v: ion speed, I: mean excitation energy,
# n: atoms per formula unit, Z: electrons per atom.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import exp1, gammaincc, digamma
from pyscf import gto, scf

I_si, I_o, I_rec = 173.0, 95.0, 139.0       # eV, given inputs
electrons_si, electrons_o = 14, 2 * 8
electrons = electrons_si + electrons_o

# Derived formulas
log_I = (electrons_si * np.log(I_si) + electrons_o * np.log(I_o)) / electrons
I_add = np.exp(log_I)
I_arithmetic = (electrons_si * I_si + electrons_o * I_o) / electrons
shift = np.log(I_add / I_rec)
I_o_effective = np.exp((electrons * np.log(I_rec)
                        - electrons_si * np.log(I_si)) / electrons_o)


def born_oscillator(B):
    """Born stopping number of a harmonically bound electron.

    B = 2 m v^2 / (hbar omega). Level n has generalized oscillator strength
    q^(n-1) exp(-q)/(n-1)!, q = recoil energy/(hbar omega), and is reached
    for q > n^2/B. L is half the sum over n of the integral of strength/q.
    """
    n = np.arange(2, int(B + 12 * np.sqrt(B) + 50), dtype=float)
    return 0.5 * exp1(1 / B) + 0.5 * np.sum(
        gammaincc(n - 1, n**2 / B) / (n - 1))


# Test: Bethe logarithm and leading shell correction. The oscillator ground
# state has <v_e^2>/v^2 = 3/B.
B_test = 2000.0
born_remainder = born_oscillator(B_test) - np.log(B_test)
assert abs(born_remainder) < 0.003
assert abs(born_remainder * B_test + 3.0) < 0.05

# Test: a mixture of bound electrons, at a formal high speed where the
# remaining shell corrections are a few parts in 10^4.
speed_energy = 1.0e6                      # 2 m v^2 in eV
L_si = born_oscillator(speed_energy / I_si)
L_o = born_oscillator(speed_energy / I_o)
L_rec_born = born_oscillator(speed_energy / I_rec)
L_mix = (electrons_si * L_si + electrons_o * L_o) / electrons
I_mix = speed_energy * np.exp(-L_mix)
shift_born = L_rec_born - L_mix
assert abs(I_mix - I_add) < 0.1
assert abs(I_mix - I_arithmetic) > 1.0
assert abs(shift_born - shift) < 3e-4
L_o_eff = born_oscillator(speed_energy / I_o_effective)
L_mix_eff = (electrons_si * L_si + electrons_o * L_o_eff) / electrons
assert abs(L_mix_eff - L_rec_born) < 3e-4

# Worked example: proton in thermal oxide
energy_MeV = 10.0
thickness_nm = 1000.0
density = 2.2                             # g/cm^3, rough
molar_mass = 60.08                        # g/mol
proton_rest = const.m_p * const.c**2 / (const.e * 1e6)
electron_rest = const.m_e * const.c**2 / const.e
gamma = 1 + energy_MeV / proton_rest
beta2 = 1 - 1 / gamma**2
v = const.c * np.sqrt(beta2)
two_mv2 = 2 * electron_rest * beta2       # eV
L_add = np.log(two_mv2 / I_add)
L_rec = np.log(two_mv2 / I_rec)
electron_density = density * 1e6 / molar_mass * const.N_A * electrons
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0)
loss_area = 4 * np.pi * coulomb**2 / (const.m_e * v**2)
prefactor = loss_area * electron_density / const.e * 1e-9   # eV/nm
S_add, S_rec = prefactor * L_add, prefactor * L_rec
loss_add = S_add * thickness_nm / 1000
loss_rec = S_rec * thickness_nm / 1000

# Test: prefactor from the impulse of a passing charge, summed over rings
impulse_number = quad(lambda u: (1 + u * u)**-1.5, -np.inf, np.inf)[0]


def transfer(b):
    momentum = coulomb * impulse_number / (b * v)
    return momentum**2 / (2 * const.m_e)


b1, b2 = 1e-11, 1e-10
# The integral is done in x = b/b1 so that quadrature sees numbers near one.
ring_sum = quad(lambda x: 2 * np.pi * x * transfer(x * b1) / transfer(b1),
                1, b2 / b1)[0] * b1**2 * transfer(b1)
assert abs(ring_sum / (loss_area * np.log(b2 / b1)) - 1) < 1e-6


# Sizes of neglected effects
def atom_kinetic(symbol):
    """Kinetic energy (hartree) of a free triplet atom, UHF/cc-pVDZ."""
    mol = gto.M(atom=symbol + " 0 0 0", basis="cc-pvdz", spin=2, verbose=0)
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.max_cycle = 200
    total = mf.kernel()
    assert mf.converged
    density_matrix = np.sum(np.asarray(mf.make_rdm1()), axis=0)
    kinetic = np.einsum("ij,ji->", mol.intor("int1e_kin"), density_matrix)
    # Virial theorem; the finite basis allows a small departure.
    assert abs(kinetic / -total - 1) < 0.005
    return kinetic


T_si, T_o = atom_kinetic("Si"), atom_kinetic("O")
mean_kinetic = (T_si + 2 * T_o) / electrons         # hartree per electron
v_atomic = np.sqrt(beta2) / const.fine_structure    # speed in atomic units
shell = -2 * mean_kinetic / v_atomic**2
y = 1 / v_atomic
bloch = digamma(1.0) - digamma(1 + 1j * y).real
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
barkas = 1.5 * np.pi * (I_rec / hartree_eV) / v_atomic**3 * L_rec
relativistic = np.log(gamma**2) - beta2
one_eV = np.log(I_rec / (I_rec + 1))

print(f"Input I of Si: {I_si:.0f} eV; of O: {I_o:.0f} eV")
print(f"Recommended I of SiO2: {I_rec:.0f} eV")
print(f"Electrons from Si, O, total: {electrons_si}, {electrons_o}, {electrons}")
print(f"ln(I/eV) of Si: {np.log(I_si):.4f}; of O: {np.log(I_o):.4f}")
print(f"Additive ln(I/eV): {log_I:.4f}")
print(f"Additive I: {I_add:.2f} eV")
print(f"Mistaken arithmetic average: {I_arithmetic:.1f} eV")
print(f"I from Born sum of mixture: {I_mix:.2f} eV")
print(f"Ratio recommended/additive I: {I_rec / I_add:.4f}")
print(f"Shift of L per electron: {shift:.4f}")
print(f"Shift from Born sums: {shift_born:.4f}")
print(f"Shift if I is first rounded to {round(I_add)} eV: "
      f"{np.log(round(I_add) / I_rec):.4f}")
print(f"Shift per formula unit: {electrons * shift:.2f}")
print(f"Effective O value giving recommended I: {I_o_effective:.1f} eV")
print(f"Born test, B: {B_test:.0f}; B*(L - ln B): {born_remainder * B_test:.3f}")
print(f"Proton energy: {energy_MeV:.0f} MeV")
print(f"Oxide thickness: {thickness_nm:.0f} nm")
print(f"Oxide density (rough): {density:.1f} g/cm3")
print(f"Molar mass of SiO2: {molar_mass:.2f} g/mol")
print(f"Electron density: {electron_density * 1e-27:.1f} per nm3")
print(f"beta squared: {beta2:.5f}")
print(f"Ion speed: {v_atomic:.2f} atomic units")
print(f"2 m v^2: {two_mv2:.0f} eV")
print(f"Stopping prefactor: {prefactor:.4f} eV/nm")
print(f"L with additive I: {L_add:.4f}; with recommended I: {L_rec:.4f}")
print(f"S with additive I: {S_add:.3f} eV/nm")
print(f"S with recommended I: {S_rec:.3f} eV/nm")
print(f"Relative change of S: {100 * shift / L_add:.2f} %")
print(f"Mean film loss, additive I: {loss_add:.3f} keV")
print(f"Mean film loss, recommended I: {loss_rec:.3f} keV")
print(f"Mean film loss difference: {(loss_rec - loss_add) * 1000:.0f} eV")
print(f"UHF kinetic energy, Si: {T_si:.2f} hartree; O: {T_o:.2f} hartree")
print(f"Mean kinetic energy per electron: {mean_kinetic:.2f} hartree")
print(f"Neglected shell correction to L: {shell:.4f}")
print(f"Neglected Bloch term in L: {bloch:.4f}")
print(f"Neglected Barkas term in L (order only): {barkas:.3f}")
print(f"Neglected relativistic term in L: {relativistic:.5f}")
print(f"Mean fraction of energy lost in film: {loss_rec / (energy_MeV * 1000):.5f}")
print(f"Change of L for 1 eV more in recommended I: {one_eV:.4f}")
print("PASS")
```

Output:

```
Input I of Si: 173 eV; of O: 95 eV
Recommended I of SiO2: 139 eV
Electrons from Si, O, total: 14, 16, 30
ln(I/eV) of Si: 5.1533; of O: 4.5539
Additive ln(I/eV): 4.8336
Additive I: 125.66 eV
Mistaken arithmetic average: 131.4 eV
I from Born sum of mixture: 125.71 eV
Ratio recommended/additive I: 1.1061
Shift of L per electron: -0.1009
Shift from Born sums: -0.1009
Shift if I is first rounded to 126 eV: -0.0982
Shift per formula unit: -3.03
Effective O value giving recommended I: 114.8 eV
Born test, B: 2000; B*(L - ln B): -3.006
Proton energy: 10 MeV
Oxide thickness: 1000 nm
Oxide density (rough): 2.2 g/cm3
Molar mass of SiO2: 60.08 g/mol
Electron density: 661.6 per nm3
beta squared: 0.02098
Ion speed: 19.85 atomic units
2 m v^2: 21441 eV
Stopping prefactor: 1.6079 eV/nm
L with additive I: 5.1395; with recommended I: 5.0386
S with additive I: 8.264 eV/nm
S with recommended I: 8.102 eV/nm
Relative change of S: -1.96 %
Mean film loss, additive I: 8.264 keV
Mean film loss, recommended I: 8.102 keV
Mean film loss difference: -162 eV
UHF kinetic energy, Si: 288.85 hartree; O: 74.81 hartree
Mean kinetic energy per electron: 14.62 hartree
Neglected shell correction to L: -0.0742
Neglected Bloch term in L: -0.0030
Neglected Barkas term in L (order only): 0.016
Neglected relativistic term in L: 0.00022
Mean fraction of energy lost in film: 0.00081
Change of L for 1 eV more in recommended I: -0.0072
PASS
```
